# Band slope and momentum with a d-wave well in GaAs: test program

```python
# Result under test (atomic units): for H = p^2/2 + V_local + V_d, where V_d is a
# square well acting only on the l=2 part of the wave about each atom,
#     dE/dk - <p> = i <[V_d, r]>.
# K = k+G: plane-wave vectors; A: well strength; R: well radius; Omega: cell volume.
# Ga sits at +tau, As at -tau, tau = a(1,1,1)/8.  A > 0 means a repulsive well.
import numpy as np
from scipy.constants import physical_constants
from scipy.special import spherical_jn, eval_legendre

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
VELOCITY = physical_constants["atomic unit of velocity"][0]
SLOPE = HARTREE * BOHR                       # atomic unit of slope in eV angstrom

lattice_A, radius_A = 5.65, 1.2
sym_eV = {3: -3.13, 8: 0.14, 11: 0.82}
anti_eV = {3: 0.95, 4: 0.68, 11: 0.14}
well_ga_eV, well_as_eV = 2.0, 8.0
cutoff = 24                                 # largest |G|^2 in (2 pi/a)^2
k_fraction = 0.1

a = lattice_A / BOHR
R = radius_A / BOHR
unit = 2 * np.pi / a
Omega = a**3 / 4
A_ga, A_as = well_ga_eV / HARTREE, well_as_eV / HARTREE
tau = a / 8 * np.ones(3)
x_gl, w_gl = np.polynomial.legendre.leggauss(24)
r_grid, r_weight = R * (x_gl + 1) / 2, R * w_gl / 2


def make_basis(cut, shift_v3_eV=0.0):
    """Fixed set of G vectors, local potential matrix and site phase angles."""
    n = np.arange(-8, 9)
    g = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    same_parity = np.all(g % 2 == g[:, :1] % 2, axis=1)
    g = g[same_parity & (np.sum(g**2, axis=1) <= cut)]
    diff = g[:, None, :] - g[None, :, :]
    square = np.sum(diff**2, axis=2)
    angle = np.pi / 4 * np.sum(diff, axis=2)
    local = np.zeros(square.shape, complex)
    for s, value in sym_eV.items():
        value = value + (shift_v3_eV if s == 3 else 0.0)
        local += (square == s) * value / HARTREE * np.cos(angle)
    for s, value in anti_eV.items():
        local -= 1j * (square == s) * value / HARTREE * np.sin(angle)
    strength = A_ga * np.exp(-1j * angle) + A_as * np.exp(1j * angle)
    return {"G": g * unit, "local": local, "angle": angle, "strength": strength}


def lengths_and_directions(K):
    q = np.maximum(np.linalg.norm(K, axis=1), 1e-12)
    return q, K / q[:, None]


def radial_closed(q):
    """Integral of r^2 j2(qr) j2(q'r) from 0 to R in closed form."""
    j1, j2, j3 = (spherical_jn(l, q * R) for l in (1, 2, 3))
    qa, qb = q[:, None], q[None, :]
    close = np.abs(qa - qb) < 1e-6
    top = qa * j3[:, None] * j2[None, :] - qb * j3[None, :] * j2[:, None]
    unequal = R**2 * top / np.where(close, 1.0, qa**2 - qb**2)
    equal = R**3 / 2 * (j2**2 - j1 * j3)
    return np.where(close, equal[:, None], unequal)


def well_matrix(K, basis):
    q, u = lengths_and_directions(K)
    legendre = 1.5 * (u @ u.T)**2 - 0.5
    return 20 * np.pi / Omega * basis["strength"] * legendre * radial_closed(q)


def hamiltonian(k, basis, scale=1.0):
    K = basis["G"] + k
    H = np.diag(np.sum(K**2, axis=1) / 2) + basis["local"]
    return H + scale * well_matrix(K, basis)


def commutator_matrices(K, basis):
    """Plane-wave matrices of i[V_d, r]: gradient in K plus gradient in K'."""
    q, u = lengths_and_directions(K)
    c = u @ u.T
    argument = q[:, None] * r_grid[None, :]
    j = spherical_jn(2, argument)
    dj = spherical_jn(2, argument, derivative=True)
    F = (j * r_weight * r_grid**2) @ j.T
    dF = (dj * r_weight * r_grid**3) @ j.T
    result = []
    for axis in range(3):
        ua, ub = u[:, None, axis], u[None, :, axis]
        half = 3 * c * (ub - c * ua) / q[:, None] * F + (1.5 * c**2 - 0.5) * ua * dF
        result.append(20 * np.pi / Omega * basis["strength"] * (half + half.T))
    return np.array(result)


def numerical_slope(energy, k, direction, h=1e-3):
    e = [energy(k + m * h * direction) for m in (-2, -1, 1, 2)]
    return (e[0] - 8 * e[1] + 8 * e[2] - e[3]) / (12 * h)


def mean_value(c, M):
    return np.real(np.vdot(c, M @ c))


# Angular grid for the quadrature inside the atomic spheres
z, wz = np.polynomial.legendre.leggauss(14)
phi = 2 * np.pi * np.arange(28) / 28
Z, PHI = np.meshgrid(z, phi, indexing="ij")
RHO = np.sqrt(1 - Z**2)
normals = np.stack([RHO * np.cos(PHI), RHO * np.sin(PHI), Z], axis=-1).reshape(-1, 3)
angle_weight = np.repeat(wz * 2 * np.pi / 28, 28)
cosines = normals @ normals.T
projector = {l: (2 * l + 1) / (4 * np.pi) * eval_legendre(l, cosines) * angle_weight
             for l in (1, 2, 3)}


def sphere_integrals(K, c, centre, A):
    """Weight in sphere, <V_d>, and i<[V_d,r]>: total, d-p part, d-f part."""
    radial_phase = np.einsum("r,na->rna", r_grid, normals) + centre
    psi = np.exp(1j * radial_phase.reshape(-1, 3) @ K.T) @ c / np.sqrt(Omega)
    psi = psi.reshape(len(r_grid), -1)
    weight = (r_weight * r_grid**2)[:, None] * angle_weight[None, :]
    part = {l: psi @ projector[l].T for l in (1, 2, 3)}

    def commutator(other):
        density = weight * r_grid[:, None] * np.conj(part[2]) * other
        return -2 * A * np.imag(np.sum(density, axis=0) @ normals)

    return (np.sum(weight * abs(psi)**2), A * np.sum(weight * abs(part[2])**2),
            commutator(psi), commutator(part[1]), commutator(part[3]))


basis = make_basis(cutoff)
G = basis["G"]
ex = np.array([1.0, 0.0, 0.0])
gamma = np.zeros(3)
k0 = k_fraction * unit * ex


def bands(k, scale=1.0, b=basis):
    return np.linalg.eigvalsh(hamiltonian(k, b, scale))


print(f"lattice constant {lattice_A:.2f} angstrom; well radius {radius_A:.2f} angstrom")
print("symmetric form factors (eV), |G|^2 = 3, 8, 11:", *sym_eV.values())
print("antisymmetric form factors (eV), |G|^2 = 3, 4, 11:", *anti_eV.values())
print(f"d-well strength: Ga {well_ga_eV:.1f} eV, As {well_as_eV:.1f} eV")
print(f"plane waves {len(G)}; k along [100] = {k0[0] / BOHR:.5f} 1/angstrom")

# Closed radial integral against quadrature
q_test = np.linalg.norm(G + k0, axis=1)
j_test = spherical_jn(2, q_test[:, None] * r_grid)
F_quad = (j_test * r_weight * r_grid**2) @ j_test.T
assert np.max(abs(F_quad - radial_closed(q_test))) < 1e-9

# Band edges at Gamma: the A1 conduction state has no d part about either atom
E_loc, E_full = bands(gamma, 0.0), bands(gamma)
assert E_full[4] - E_full[3] > 0.1 / HARTREE
assert abs(E_full[4] - E_loc[4]) < 1e-9
gap_loc, gap_full = E_loc[4] - E_loc[3], E_full[4] - E_full[3]
print(f"gap at Gamma: local {gap_loc * HARTREE:.4f} eV, with well {gap_full * HARTREE:.4f} eV")
print(f"shift at Gamma: valence top {(E_full[3] - E_loc[3]) * HARTREE:.4f} eV,"
      f" conduction edge {abs(E_full[4] - E_loc[4]) * HARTREE:.1e} eV")

# Main comparison along [100]
K = G + k0
E, C = np.linalg.eigh(hamiltonian(k0, basis))
W = commutator_matrices(K, basis)
V_well = well_matrix(K, basis)
slope_full = numerical_slope(bands, k0, ex)
slope_loc = numerical_slope(lambda k: bands(k, 0.0), k0, ex)
C_loc = np.linalg.eigh(hamiltonian(k0, basis, 0.0))[1]
names = {0: "lowest valence", 1: "light valence", 4: "conduction"}
largest_mismatch, worst_real = 0.0, 0.0
mismatch_main = {}
for n, name in names.items():
    assert min(abs(np.delete(E, n) - E[n])) > 0.005 / HARTREE
    c = C[:, n]
    p = np.sum(abs(c)**2 * K[:, 0])
    p_loc = np.sum(abs(C_loc[:, n])**2 * K[:, 0])
    assert abs(slope_loc[n] - p_loc) < 1e-6          # no well, no mismatch
    mismatch = slope_full[n] - p
    reciprocal = mean_value(c, W[0])
    ga = sphere_integrals(K, c, tau, A_ga)
    arsenic = sphere_integrals(K, c, -tau, A_as)
    real = ga[2][0] + arsenic[2][0]
    dp, df = ga[3][0] + arsenic[3][0], ga[4][0] + arsenic[4][0]
    assert abs(mismatch - reciprocal) < 1e-6
    assert abs(mismatch - real) < 1e-6
    assert abs(real - dp - df) < 1e-8                # only l = 1 and l = 3 couple
    assert abs(ga[1] + arsenic[1] - mean_value(c, V_well)) < 1e-8
    if n == 0:
        assert arsenic[0] > ga[0]                    # anion holds the lowest band
    largest_mismatch = max(largest_mismatch, abs(mismatch))
    worst_real = max(worst_real, abs(mismatch - real))
    mismatch_main[n] = mismatch
    print(f"{name}, eV angstrom: slope {slope_full[n] * SLOPE:.5f}, <p> {p * SLOPE:.5f},"
          f" mismatch {mismatch * SLOPE:.5f}")
    print(f"  commutator, eV angstrom: reciprocal {reciprocal * SLOPE:.5f},"
          f" real space {real * SLOPE:.5f}")
    print(f"  shares, eV angstrom: d-p {dp * SLOPE:.5f}, d-f {df * SLOPE:.5f};"
          f" Ga {ga[2][0] * SLOPE:.5f}, As {arsenic[2][0] * SLOPE:.5f}")
    print(f"  local-only slope {slope_loc[n] * SLOPE:.5f}; change of <p>"
          f" {(p - p_loc) * SLOPE:.5f} eV angstrom")
    print(f"  mismatch / slope = {100 * mismatch / slope_full[n]:.3f} percent")
assert largest_mismatch > 1e-4
print(f"largest slope vs real-space commutator error {worst_real * SLOPE:.1e} eV angstrom")
print(f"conduction velocity {slope_full[4] * VELOCITY:.4e} m/s;"
      f" mismatch {mismatch_main[4] * VELOCITY:.3e} m/s")

# All vector components for five bands at a point of low symmetry
kg = np.array([0.30, 0.17, 0.08]) * unit
Cg = np.linalg.eigh(hamiltonian(kg, basis))[1]
Wg = commutator_matrices(G + kg, basis)
worst = 0.0
for axis in range(3):
    slopes = numerical_slope(bands, kg, np.eye(3)[axis])
    for n in range(5):
        c = Cg[:, n]
        formula = np.sum(abs(c)**2 * (G + kg)[:, axis]) + mean_value(c, Wg[axis])
        worst = max(worst, abs(slopes[n] - formula))
assert worst < 1e-6
print(f"low-symmetry k, 5 bands, 3 components: largest error {worst * SLOPE:.1e} eV angstrom")

# Dependence on well strength
for scale in (0.25, 0.5, 1.0):
    Cs = np.linalg.eigh(hamiltonian(k0, basis, scale))[1]
    ss = numerical_slope(lambda k: bands(k, scale), k0, ex)
    miss = [ss[n] - np.sum(abs(Cs[:, n])**2 * K[:, 0]) for n in (1, 4)]
    for n, value in zip((1, 4), miss):
        assert abs(value - scale * mean_value(Cs[:, n], W[0])) < 1e-6
    print(f"well scale {scale:.2f}: mismatch light valence {miss[0] * SLOPE:.5f},"
          f" conduction {miss[1] * SLOPE:.5f} eV angstrom")

# Conduction mass at Gamma: second difference against the sum over states
h = 1e-3
e = [bands(m * h * ex)[4] for m in (-2, -1, 0, 1, 2)]
curvature = (-e[0] + 16 * e[1] - 30 * e[2] + 16 * e[3] - e[4]) / (12 * h**2)
E0, C0 = np.linalg.eigh(hamiltonian(gamma, basis))
c = C0[:, 4]
others = np.arange(len(E0)) != 4
p_elements = C0.conj().T @ (G[:, 0] * c)
v_elements = p_elements + C0.conj().T @ (commutator_matrices(G, basis)[0] @ c)
W_plus = commutator_matrices(G + h * ex, basis)[0]
W_minus = commutator_matrices(G - h * ex, basis)[0]
second = mean_value(c, W_plus - W_minus) / (2 * h)
denominator = E0[4] - E0[others]
bare_sum = 1 + 2 * np.sum(abs(p_elements[others])**2 / denominator)
full_sum = 1 + second + 2 * np.sum(abs(v_elements[others])**2 / denominator)
assert abs(full_sum - curvature) < 1e-4 * abs(curvature)
assert abs(bare_sum - curvature) > 1e-3 * abs(curvature)
print(f"conduction mass (electron masses): band curvature {1 / curvature:.6f},"
      f" full sum {1 / full_sum:.6f}")
print(f"  mass from bare-p sum {1 / bare_sum:.6f} electron masses;"
      f" <d2V_d/dk2> = {second:.5f} (dimensionless)")

# Neglected effect 1: spin-orbit coupling from a p-wave well of the same radius.
# The second valence level then connects to the split-off band at Gamma, so its slope
# change does not turn the spinless light-valence slope into a light-hole slope.
# The conduction change is small here because it changes sign near this k; closer to
# Gamma it exceeds the mismatch.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def spin_bands(k, coupling):
    Ks = G + k
    q, u = lengths_and_directions(Ks)
    j1 = spherical_jn(1, q[:, None] * r_grid)
    F1 = (j1 * r_weight * r_grid**2) @ j1.T
    cross = np.cross(u[:, None, :], u[None, :, :])
    common = -1j * 12 * np.pi / Omega * coupling * 2 * np.cos(basis["angle"]) * F1
    H = np.kron(np.eye(2), hamiltonian(k, basis))
    for axis in range(3):
        H = H + np.kron(pauli[axis], common * cross[:, :, axis])
    return np.linalg.eigvalsh(H)


target = 0.34 / HARTREE                     # rough size of the valence splitting
coupling = 0.01
for _ in range(5):
    es = spin_bands(gamma, coupling)
    coupling *= target / (es[7] - es[2])
es = spin_bands(gamma, coupling)
assert abs(es[7] - es[4]) < 1e-8 and es[4] - es[3] > 0.5 * target
spin_slope = numerical_slope(lambda k: spin_bands(k, coupling), k0, ex)
change_c = np.mean(spin_slope[8:10]) - slope_full[4]
change_v = np.mean(spin_slope[2:4]) - slope_full[1]
print(f"neglected spin-orbit: model splitting {(es[7] - es[2]) * HARTREE:.4f} eV (rough input)")
print(f"  slope change: conduction {change_c * SLOPE:.4f},"
      f" second valence level {change_v * SLOPE:.4f} eV angstrom")

# Neglected effect 2: rough thermal gap change, imitated through the first symmetric
# form factor alone and scaled linearly. The same gap change made through the other
# symmetric form factors gives a larger slope change.
shifted = make_basis(cutoff, 0.02)
eg = bands(gamma, 1.0, shifted)
gap_change = (eg[4] - eg[3] - gap_full) * HARTREE
slope_shifted = numerical_slope(lambda k: bands(k, 1.0, shifted), k0, ex)[4]
thermal = (slope_shifted - slope_full[4]) / gap_change * (-0.1)
print(f"neglected warming (first form factor only): gap change -0.1 eV (rough input) changes conduction slope by"
      f" {thermal * SLOPE:.4f} eV angstrom")

# Neglected effect 3: plane waves beyond the cutoff
large = make_basis(51)
K_large = large["G"] + k0
C_large = np.linalg.eigh(hamiltonian(k0, large))[1]
slope_large = numerical_slope(lambda k: bands(k, 1.0, large), k0, ex)
print(f"larger basis: {len(K_large)} plane waves")
for n in (1, 4):
    miss = slope_large[n] - np.sum(abs(C_large[:, n])**2 * K_large[:, 0])
    print(f"  {names[n]}: slope {slope_large[n] * SLOPE:.5f},"
          f" mismatch {miss * SLOPE:.5f} eV angstrom")

print("PASS")
```

Printed output:

```
lattice constant 5.65 angstrom; well radius 1.20 angstrom
symmetric form factors (eV), |G|^2 = 3, 8, 11: -3.13 0.14 0.82
antisymmetric form factors (eV), |G|^2 = 3, 4, 11: 0.95 0.68 0.14
d-well strength: Ga 2.0 eV, As 8.0 eV
plane waves 137; k along [100] = 0.11121 1/angstrom
gap at Gamma: local 1.4432 eV, with well 1.1912 eV
shift at Gamma: valence top 0.2520 eV, conduction edge 1.8e-13 eV
lowest valence, eV angstrom: slope 0.60595, <p> 0.60403, mismatch 0.00192
  commutator, eV angstrom: reciprocal 0.00192, real space 0.00192
  shares, eV angstrom: d-p 0.00006, d-f 0.00187; Ga 0.00102, As 0.00091
  local-only slope 0.60033; change of <p> 0.00370 eV angstrom
  mismatch / slope = 0.318 percent
light valence, eV angstrom: slope -7.00760, <p> -6.99342, mismatch -0.01418
  commutator, eV angstrom: reciprocal -0.01418, real space -0.01418
  shares, eV angstrom: d-p -0.02916, d-f 0.01498; Ga -0.00117, As -0.01301
  local-only slope -6.59257; change of <p> -0.40085 eV angstrom
  mismatch / slope = 0.202 percent
conduction, eV angstrom: slope 7.28841, <p> 7.32591, mismatch -0.03750
  commutator, eV angstrom: reciprocal -0.03750, real space -0.03750
  shares, eV angstrom: d-p -0.01807, d-f -0.01943; Ga -0.01208, As -0.02542
  local-only slope 6.93555; change of <p> 0.39036 eV angstrom
  mismatch / slope = -0.515 percent
largest slope vs real-space commutator error 9.0e-08 eV angstrom
conduction velocity 1.1073e+06 m/s; mismatch -5.698e+03 m/s
low-symmetry k, 5 bands, 3 components: largest error 5.6e-08 eV angstrom
well scale 0.25: mismatch light valence -0.00456, conduction -0.01032 eV angstrom
well scale 0.50: mismatch light valence -0.00837, conduction -0.01994 eV angstrom
well scale 1.00: mismatch light valence -0.01418, conduction -0.03750 eV angstrom
conduction mass (electron masses): band curvature 0.061696, full sum 0.061696
  mass from bare-p sum 0.061373 electron masses; <d2V_d/dk2> = 0.00081 (dimensionless)
neglected spin-orbit: model splitting 0.3400 eV (rough input)
  slope change: conduction 0.0055, second valence level 0.8383 eV angstrom
neglected warming (first form factor only): gap change -0.1 eV (rough input) changes conduction slope by 0.0859 eV angstrom
larger basis: 387 plane waves
  light valence: slope -7.00984, mismatch -0.01441 eV angstrom
  conduction: slope 7.28669, mismatch -0.03710 eV angstrom
PASS
```
